# Why identical one-coverage deposition cycles cannot keep alternating in thickness: a numerical check

```python
# RESULT UNDER TEST
# If one coverage x fixes the surface state and every cycle repeats the same
# pulses, each obeying dx/dt = f(x), then the cycle map x -> F(x) is increasing,
# coverages move monotonically to a fixed point, and the growth per cycle
# converges: thick and thin cycles cannot alternate for ever.
# Example: Al2O3 from trimethylaluminium (TMA) and water. x = OH fraction of
# the sites at the start of the TMA pulse, the other sites carry methyl.
#   TMA pulse:   dx/dt = -a x                  q = exp(-a t_tma)
#   water pulse: dx/dt = b (1-x)(1+c x)        E = exp((1+c) b t_water)
# Growth per cycle G = h x (1-q), h = thickness if every OH site reacts.
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import k as k_B, e as charge, N_A, torr, zero_Celsius


def integrate(rhs, start, duration, rtol=1e-11):
    sol = solve_ivp(rhs, (0.0, duration), start, method="DOP853",
                    rtol=rtol, atol=1e-13)
    assert sol.success
    return sol.y[:, -1]


# ---------- general theorem: random and bistable pulse sequences ----------
def general_cycle(x, steps, substeps=12):
    """Runge-Kutta cycle; growth is the gross uptake summed over the steps."""
    growth = np.zeros_like(x)
    for gain, loss, duration in steps:
        dt = duration / substeps

        def rates(y):
            uptake = (1 - y) * (gain[0] + y * (gain[1] + y * gain[2]))
            return uptake - y * (loss[0] + y * (loss[1] + y * loss[2])), uptake

        for _ in range(substeps):
            k1, u1 = rates(x)
            k2, u2 = rates(x + dt * k1 / 2)
            k3, u3 = rates(x + dt * k2 / 2)
            k4, u4 = rates(x + dt * k3)
            x = x + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
            growth = growth + dt * (u1 + 2 * u2 + 2 * u3 + u4) / 6
    return x, growth


def sign_changes(values, floor):
    d = np.diff(values)
    s = np.sign(d[np.abs(d) > floor])
    return int(np.sum(s[1:] != s[:-1]))


rng = np.random.default_rng(7)
sequences = [[(rng.uniform(0, 3, 3), rng.uniform(0, 3, 3),
               rng.uniform(0.05, 0.4)) for _ in range(3)] for _ in range(6)]
bistable = [((0, 0, 12.0), (0, 0, 0), 0.1), ((0, 0, 0), (2.0, 0, 0), 0.1)]
sequences.append(bistable)
grid = np.linspace(0, 1, 801)
most_reversals = 0
for steps in sequences:
    image, growth_on_grid = general_cycle(grid, steps)
    assert np.all(np.diff(image) > 0)
    turning_points = sign_changes(growth_on_grid, 1e-13)
    x = np.linspace(0, 1, 9)
    orbit, growths = [x], []
    for _ in range(100):
        x, g = general_cycle(x, steps)
        orbit.append(x)
        growths.append(g)
    moves = np.diff(np.array(orbit), axis=0)
    one_way = np.all(moves >= -1e-12, axis=0) | np.all(moves <= 1e-12, axis=0)
    assert np.all(one_way) and np.max(np.abs(moves[-1])) < 1e-6
    for column in np.array(growths).T:
        reversals = sign_changes(column, 1e-10)
        assert reversals <= turning_points
        most_reversals = max(most_reversals, reversals)
assert most_reversals >= 1      # transient reversals do occur
low_limit, high_limit = x[1], x[4]   # last sequence is the bistable one
assert high_limit - low_limit > 0.5


# ---------- slope formula when the rate also depends on time ----------
def timed_rate(t, x):
    return 3 * np.sin(np.pi * t)**2 * (1 - x) * (1 + 4 * x) - 2 * x**2


def timed_with_slope(t, y):
    return [timed_rate(t, y[0]),
            3 * np.sin(np.pi * t)**2 * (3 - 8 * y[0]) - 4 * y[0]]


timed_start = 0.3
timed_end, log_slope = integrate(timed_with_slope, [timed_start, 0.0], 1.0)
timed_slope = np.exp(log_slope)
shifted = [integrate(lambda t, y: [timed_rate(t, y[0])],
                     [timed_start + d], 1.0)[0] for d in (1e-4, -1e-4)]
assert abs((shifted[0] - shifted[1]) / 2e-4 - timed_slope) < 1e-5
timed_ratio = timed_rate(1.0, timed_end) / timed_rate(0.0, timed_start)
assert abs(timed_ratio - timed_slope) > 0.05   # rate ratio needs autonomy

# ---------- Al2O3 example, rough typical values ----------
T = 150.0 + zero_Celsius
p_tma, p_water = 0.01, 0.02             # Torr
stick_tma, stick_water = 1e-3, 3e-5
sites = 6e18                            # per m2
oh_per_al = 1.5
t_tma, t_water, t_purge = 0.2, 0.5, 5.0  # s
c = 4.0
film_density = 3.0                      # g/cm3
al_density = 2 * film_density * 1e6 / 101.96 * N_A   # per m3


def impingement(p_torr, molar_mass):
    return p_torr * torr / np.sqrt(2 * np.pi * molar_mass * 1e-3 / N_A * k_B * T)


flux_tma, flux_water = impingement(p_tma, 72.09), impingement(p_water, 18.015)
a = oh_per_al * stick_tma * flux_tma / sites
b = stick_water * flux_water / sites
q, E = np.exp(-a * t_tma), np.exp((1 + c) * b * t_water)
h = sites / (oh_per_al * al_density) * 1e9           # nm


def tma_rate(x):
    return -a * x


def water_rate(x):
    return b * (1 - x) * (1 + c * x)


def integrated_cycle(x):
    """Coverages after both pulses and growth from the counted Al uptake."""
    mid, al = integrate(lambda t, y: [tma_rate(y[0]),
                        stick_tma * flux_tma * y[0] / sites], [x, 0.0], t_tma)
    end = integrate(lambda t, y: [water_rate(y[0])], [mid], t_water)[0]
    return mid, end, al * sites / al_density * 1e9


def F(x):
    return ((E - 1) + q * (1 + c * E) * x) / ((E + c) + c * q * (E - 1) * x)


def F_slope(x):
    return q * E * (1 + c)**2 / ((E + c) + c * q * (E - 1) * x)**2


for x0 in (0.05, 0.3, 0.55, 0.8, 0.95):
    mid, end, grown = integrated_cycle(x0)
    assert abs(end - F(x0)) < 1e-8
    assert abs(grown - h * x0 * (1 - q)) < 1e-8
    numeric = (integrated_cycle(x0 + 1e-4)[1]
               - integrated_cycle(x0 - 1e-4)[1]) / 2e-4
    ratios = tma_rate(mid) / tma_rate(x0) * water_rate(end) / water_rate(mid)
    assert abs(numeric - ratios) < 1e-5 and abs(numeric - F_slope(x0)) < 1e-5

quad = (c * q * (E - 1), (E + c) - q * (1 + c * E), -(E - 1))
x_fix = (-quad[1] + np.sqrt(quad[1]**2 - 4 * quad[0] * quad[2])) / (2 * quad[0])
slope = F_slope(x_fix)
G_fix = h * x_fix * (1 - q)
approach = {}
for x0 in (1.0, 0.05):
    x, record = x0, []
    for _ in range(30):
        _, x, grown = integrated_cycle(x)
        record.append(grown)
    assert abs(x - x_fix) < 1e-7
    early = np.diff(record[:12])
    assert np.all(early > 0) or np.all(early < 0)
    error_ratio = (record[9] - G_fix) / (record[8] - G_fix)
    assert abs(error_ratio - slope) < 1e-3
    approach[x0] = np.array(record)
settled = {x0: 1 + int(np.argmax(np.abs(r / G_fix - 1) < 0.01))
           for x0, r in approach.items()}


# ---------- limit 1: two independent coverages, fixed pulses ----------
# Site types A, B, C: A+B -> 2B, B+C -> 2C, C+A -> 2A, unit rate constants.
# Growth counts the A -> B conversions.
def cyclic(t, y):
    A, B, C = y[:3]
    return [A * (C - B), B * (A - C), C * (B - A), A * B]


def section(t, y):
    return y[2] - y[1]


section.direction = -1
cyclic_start = [0.5, 0.25, 0.25, 0.0]
sol = solve_ivp(cyclic, (0, 20), cyclic_start, method="DOP853",
                rtol=1e-11, atol=1e-13, events=section)
crossings = sol.t_events[0]
period = crossings[crossings > 1.0][0]
y, cyclic_growth = np.array(cyclic_start), []
for _ in range(40):
    y[3] = 0.0
    y = integrate(cyclic, y, period / 2)
    cyclic_growth.append(y[3])
cyclic_growth = np.array(cyclic_growth)
assert np.max(np.abs(cyclic_growth[2:] - cyclic_growth[:-2])) < 1e-6
assert abs(cyclic_growth[0] - cyclic_growth[1]) > 0.1

# ---------- limit 2: feedback on the TMA pulse length ----------
shortest_pulse = 0.02                   # s
critical_gain = (1 + slope) / (1 + slope / q) / (h * x_fix * a * q)  # s/nm


def controlled_growth(gain):
    x, pulse, record = x_fix, 1.01 * t_tma, []
    for _ in range(400):
        left = np.exp(-a * pulse)
        grown = h * x * (1 - left)
        ratio = E * (1 + c * x * left) / (1 - x * left)
        x = (ratio - 1) / (ratio + c)
        pulse = max(shortest_pulse, t_tma + gain * (G_fix - grown))
        record.append(grown)
    return np.array(record[-20:])


calm = controlled_growth(0.8 * critical_gain)
restless = controlled_growth(1.3 * critical_gain)
assert np.max(np.abs(calm - G_fix)) < 1e-6
swing = np.diff(restless)
assert np.all(swing[1:] * swing[:-1] < 0)
assert np.min(np.abs(swing)) > 0.05 * G_fix

# ---------- neglected: gas depletion and rounded pulses ----------
residence = 0.02                        # s
channel_height = 0.02                   # m, both walls react
speed_tma = flux_tma * k_B * T / (p_tma * torr)
speed_water = flux_water * k_B * T / (p_water * torr)


def channel_cycle(x, area_per_volume):
    start = x
    after_tma = None
    for is_tma, duration in ((True, t_tma), (False, t_water)):
        state = [x, 0.0]                # coverage, relative pressure
        for inlet, span in ((1.0, duration), (0.0, 30 * residence)):
            def rhs(t, y, inlet=inlet, is_tma=is_tma):
                if is_tma:
                    change = tma_rate(y[0]) * y[1]
                    used = stick_tma * speed_tma * y[0] * y[1]
                else:
                    change = water_rate(y[0]) * y[1]
                    used = (stick_water * speed_water * y[1]
                            * (1 - y[0]) * (1 + c * y[0]))
                return [change, (inlet - y[1]) / residence
                        - area_per_volume * used]
            state = integrate(rhs, state, span, rtol=1e-9)
        x = state[0]
        if is_tma:
            after_tma = x
    return x, h * (start - after_tma)


assert abs(channel_cycle(0.4, 0.0)[0] - F(0.4)) < 1e-6  # same total exposure
x_gas = x_fix
for _ in range(20):
    x_gas, G_gas = channel_cycle(x_gas, 2 / channel_height)
slope_gas = (channel_cycle(x_gas + 1e-3, 2 / channel_height)[0]
             - channel_cycle(x_gas - 1e-3, 2 / channel_height)[0]) / 2e-3
assert slope_gas > 0

# ---------- neglected: OH condensation in the purges, a second variable ----
rehydration_ratio = 0.1   # water attack on oxygen bridges relative to methyl


def condensing_cycle(state, k_loss):
    oh, methyl = state
    reacted = oh * (1 - q)
    oh, methyl = oh - reacted, methyl + reacted
    oh = oh / (1 + k_loss * oh * t_purge)
    v = np.array([methyl, 1 - oh - methyl])
    weights = np.array([1.0, rehydration_ratio])
    dt = t_water / 25

    def rhs(u):
        return -b * (1 + c * (1 - u[0] - u[1])) * weights * u

    for _ in range(25):
        k1 = rhs(v)
        k2 = rhs(v + dt * k1 / 2)
        k3 = rhs(v + dt * k2 / 2)
        k4 = rhs(v + dt * k3)
        v = v + dt * (k1 + 2 * k2 + 2 * k3 + k4) / 6
    oh = 1 - v[0] - v[1]
    oh = oh / (1 + k_loss * oh * t_purge)
    return np.array([oh, v[0]]), h * reacted


condensation = []
for barrier in (1.3, 1.4):              # eV, assumed; attempt rate 1e13 per s
    k_loss = 1e13 * np.exp(-barrier * charge / (k_B * T))
    state = np.array([x_fix, 1 - x_fix])
    for _ in range(500):
        state, G_loss = condensing_cycle(state, k_loss)
    jac = np.column_stack([(condensing_cycle(state + d, k_loss)[0]
                            - condensing_cycle(state - d, k_loss)[0]) / 2e-5
                           for d in 1e-5 * np.eye(2)])
    multipliers = np.linalg.eigvals(jac)
    assert np.max(np.abs(np.imag(multipliers))) < 1e-9
    multipliers = np.sort(np.real(multipliers))
    assert multipliers[0] > 0 and multipliers[1] < 1
    condensation.append((barrier, k_loss, G_loss, multipliers,
                         1 - state.sum()))

# ---------- neglected: heating and counting noise ----------
heat = sites * x_fix * (1 - q) * 1.5 * charge       # J/m2, 1.5 eV per site
wafer_heating = heat / (0.725e-3 * 2.33e6 * 0.8)    # K, silicon wafer
noise = h * 0.5 / np.sqrt(sites * 1e-4)             # nm, bound for independent sites, 1 cm2

# ---------- output ----------
print(f"Temperature: {T:.2f} K")
print(f"TMA, water partial pressure: {p_tma}, {p_water} Torr")
print(f"TMA, water sticking coefficient: {stick_tma:.0e}, {stick_water:.0e}")
print(f"TMA, water, purge duration: {t_tma}, {t_water}, {t_purge} s")
print(f"Site density: {sites*1e-18:.1f} per nm2; OH per Al: {oh_per_al}")
print(f"Film density: {film_density} g/cm3; Al density {al_density*1e-27:.2f} per nm3")
print(f"TMA, water flux: {flux_tma*1e-18:.0f}, {flux_water*1e-18:.0f} per nm2 per s")
print(f"Rate a: {a:.3f} per s; rate b: {b:.4f} per s; cooperativity c: {c}")
print(f"q = {q:.4f}; E = {E:.4f}")
print(f"Full-reaction thickness h: {h:.4f} nm")
print("Quadratic coefficients for x*: " + ", ".join(f"{v:.4f}" for v in quad))
print(f"Fixed-point coverage x*: {x_fix:.4f}")
print(f"Cycle-map slope at x*: {slope:.4f}")
print(f"Steady growth per cycle: {G_fix:.5f} nm = {10*G_fix:.4f} angstrom")
for x0, r in approach.items():
    print(f"Growth, cycles 1-6, start x={x0}: "
          + " ".join(f"{v:.5f}" for v in r[:6]) + " nm")
    print(f"  first cycle within 1% of steady growth: {settled[x0]}")
print(f"Random/bistable sequences tested: {len(sequences)}")
print(f"Most transient growth reversals seen: {most_reversals}")
print(f"Bistable limits from x=0.125 and 0.5: {abs(low_limit):.4f}, {high_limit:.4f}")
print(f"Timed pulse: true slope {timed_slope:.4f}, rate ratio {timed_ratio:.4f}")
print(f"Two-coverage scheme: period {period:.4f} s, pulse {period/2:.4f} s")
print(f"  alternating conversions per site: {cyclic_growth[-2]:.4f}, "
      f"{cyclic_growth[-1]:.4f}")
print(f"Critical controller gain: {critical_gain:.3f} s/nm")
print(f"Shortest controlled pulse: {shortest_pulse} s")
print(f"  gain 0.8 critical: last growths {calm[-2]:.5f}, {calm[-1]:.5f} nm")
print(f"  gain 1.3 critical: last growths {restless[-2]:.5f}, {restless[-1]:.5f} nm")
print(f"Channel height {channel_height*100:.0f} cm, gas residence {residence} s")
print(f"  with gas depletion: growth {G_gas:.5f} nm "
      f"({100*(G_gas/G_fix-1):+.1f}%), slope {slope_gas:.4f}")
print(f"  log10 of gas fraction left after purge: "
      f"{-t_purge/residence/np.log(10):.0f}")
print(f"Bridge/methyl rehydration rate ratio: {rehydration_ratio}")
for barrier, k_loss, G_loss, mult, bridges in condensation:
    print(f"OH condensation, barrier {barrier} eV: rate {k_loss:.2e} per s")
    print(f"  growth {G_loss:.5f} nm ({100*(G_loss/G_fix-1):+.1f}%), "
          f"bridged sites {100*bridges:.1f}%")
    print(f"  multipliers {mult[0]:.4f}, {mult[1]:.4f}")
print(f"Wafer heating per TMA pulse (1.5 eV per site): {1e3*wafer_heating:.2f} mK")
print(f"Counting noise bound for independent sites, 1 cm2: {noise:.1e} nm")
print("PASS")
```

It prints:

```
Temperature: 423.15 K
TMA, water partial pressure: 0.01, 0.02 Torr
TMA, water sticking coefficient: 1e-03, 3e-05
TMA, water, purge duration: 0.2, 0.5, 5.0 s
Site density: 6.0 per nm2; OH per Al: 1.5
Film density: 3.0 g/cm3; Al density 35.44 per nm3
TMA, water flux: 20112, 80466 per nm2 per s
Rate a: 5.028 per s; rate b: 0.4023 per s; cooperativity c: 4.0
q = 0.3658; E = 2.7342
Full-reaction thickness h: 0.1129 nm
Quadratic coefficients for x*: 2.5376, 2.3675, -1.7342
Fixed-point coverage x*: 0.4827
Cycle-map slope at x*: 0.3947
Steady growth per cycle: 0.03455 nm = 0.3455 angstrom
Growth, cycles 1-6, start x=1.0: 0.07158 0.04710 0.03924 0.03637 0.03526 0.03483 nm
  first cycle within 1% of steady growth: 6
Growth, cycles 1-6, start x=0.05: 0.00358 0.02037 0.02858 0.03213 0.03359 0.03417 nm
  first cycle within 1% of steady growth: 7
Random/bistable sequences tested: 7
Most transient growth reversals seen: 1
Bistable limits from x=0.125 and 0.5: 0.0000, 0.7029
Timed pulse: true slope 0.0007, rate ratio 4.8520
Two-coverage scheme: period 11.2975 s, pulse 5.6488 s
  alternating conversions per site: 0.7482, 0.4392
Critical controller gain: 6.694 s/nm
Shortest controlled pulse: 0.02 s
  gain 0.8 critical: last growths 0.03455, 0.03455 nm
  gain 1.3 critical: last growths 0.06225, 0.00367 nm
Channel height 2 cm, gas residence 0.02 s
  with gas depletion: growth 0.03411 nm (-1.3%), slope 0.4288
  log10 of gas fraction left after purge: -109
Bridge/methyl rehydration rate ratio: 0.1
OH condensation, barrier 1.3 eV: rate 3.29e-03 per s
  growth 0.03042 nm (-12.0%), bridged sites 7.9%
  multipliers 0.3922, 0.9500
OH condensation, barrier 1.4 eV: rate 2.12e-04 per s
  growth 0.03423 nm (-0.9%), bridged sites 0.6%
  multipliers 0.3946, 0.9542
Wafer heating per TMA pulse (1.5 eV per site): 0.33 mK
Counting noise bound for independent sites, 1 cm2: 2.3e-09 nm
PASS
```
